# The sine-squared-psi law for equibiaxial stress in thin films: verification in Python

```python
"""
Result under test: for an equibiaxially stressed film with a traction-free
surface and elastically isotropic grains, the diffraction strain is
    (d - d0)/d0 = (1 + nu)/E * sigma * sin^2(psi) - 2*nu/E * sigma
d     : spacing of planes whose normal is tilted by psi from the film normal
d0    : stress-free spacing          sigma : in-plane stress, tension positive
E, nu : Young modulus and Poisson ratio
Stresses and moduli are in GPa, lengths in nm. Axis 3 is the film normal.
Material inputs are rough values typical of hafnium-zirconium oxide films.
"""
import numpy as np
from scipy.optimize import brentq

rng = np.random.default_rng(7)
I3 = np.eye(3)

# ---------------------------------------------------------------- inputs
young, nu, sigma = 230.0, 0.31, 3.0
d0, wavelength, grain_size = 0.295, 0.154, 10.0
tilts = np.radians([0.0, 15.0, 30.0, 45.0, 60.0])
c11, c12, c44 = 400.0, 100.0, 60.0      # fluorite-like cubic grain, rough

# ---------------------------------------------------------- tensor tools
basis = [np.outer(I3[i], I3[i]) for i in range(3)]
for i, j in ((1, 2), (0, 2), (0, 1)):
    basis.append((np.outer(I3[i], I3[j]) + np.outer(I3[j], I3[i])) / np.sqrt(2))
basis = np.array(basis)                 # orthonormal symmetric tensors


def from_matrix(m):
    return np.einsum('ab,aij,bkl->ijkl', m, basis, basis, optimize=True)


def invert(c):
    m = np.einsum('aij,ijkl,bkl->ab', basis, c, basis, optimize=True)
    return from_matrix(np.linalg.inv(m))


def cubic_stiffness(a11, a12, a44):
    c = a12 * np.einsum('ij,kl->ijkl', I3, I3)
    c = c + a44 * (np.einsum('ik,jl->ijkl', I3, I3)
                   + np.einsum('il,jk->ijkl', I3, I3))
    for a in range(3):
        c[a, a, a, a] += a11 - a12 - 2 * a44
    return c


def isotropic_stiffness(e_mod, poisson):
    lame = e_mod * poisson / ((1 + poisson) * (1 - 2 * poisson))
    shear = e_mod / (2 * (1 + poisson))
    return cubic_stiffness(lame + 2 * shear, lame, shear)


def rotate(c, q):
    return np.einsum('ia,jb,kc,ld,abcd->ijkl', q, q, q, q, c, optimize=True)


def random_rotation():
    q, r = np.linalg.qr(rng.normal(size=(3, 3)))
    q = q * np.sign(np.diag(r))
    if np.linalg.det(q) < 0:
        q[:, 0] *= -1
    return q


def law(x, s):
    """Derived diffraction strain at x = sin^2(psi) for in-plane stress s."""
    return ((1 + nu) * x - 2 * nu) * s / young


# ------------- traction-free surface: energy minimum of a two-material stack
film_c = isotropic_stiffness(young, nu)
film_compliance = invert(film_c)


def relax_stack(stiffnesses, in_plane, thick, rigid_lid):
    """Minimise elastic energy over displacements that depend on depth only."""
    n = len(stiffnesses)
    k = np.zeros((3 * (n + 1), 3 * (n + 1)))
    f = np.zeros(3 * (n + 1))
    imposed = [e * np.diag([1.0, 1.0, 0.0]) for e in in_plane]
    for a, c in enumerate(stiffnesses):
        block = c[:, 2, :, 2] / thick
        load = np.einsum('ikl,kl->i', c[:, 2], imposed[a])
        lo, hi = slice(3 * a, 3 * a + 3), slice(3 * a + 3, 3 * a + 6)
        k[lo, lo] += block
        k[hi, hi] += block
        k[lo, hi] -= block
        k[hi, lo] -= block
        f[hi] += load
        f[lo] -= load
    free = np.arange(3, 3 * n if rigid_lid else 3 * (n + 1))
    u = np.zeros(3 * (n + 1))
    u[free] = np.linalg.solve(k[np.ix_(free, free)], -f[free])
    strains, stresses = [], []
    for a, c in enumerate(stiffnesses):
        g = (u[3 * a + 3:3 * a + 6] - u[3 * a:3 * a + 3]) / thick
        e = imposed[a] + 0.5 * (np.outer(g, I3[2]) + np.outer(I3[2], g))
        strains.append(e)
        stresses.append(np.einsum('ijkl,kl->ij', c, e))
    return np.array(strains), np.array(stresses)


strain_par = (1 - nu) * sigma / young
strain_perp = -2 * nu * sigma / young
mismatch = [strain_par] * 4 + [0.002] * 4
tilted_electrode = rotate(cubic_stiffness(500.0, 150.0, 120.0), random_rotation())
eps_free, sig_free = relax_stack([film_c] * 4 + [tilted_electrode] * 4,
                                 mismatch, 2.5, False)
traction_free = np.max(np.abs(sig_free[:, :, 2]))
assert traction_free < 1e-9
assert np.allclose(sig_free[:4], np.diag([sigma, sigma, 0.0]), atol=1e-9)
assert np.allclose(eps_free[:4], np.diag([strain_par, strain_par, strain_perp]),
                   atol=1e-12)

# a rigid lid leaves a normal stress; the slope then gives the difference
eps_lid, sig_lid = relax_stack([film_c] * 4 + [isotropic_stiffness(400.0, 0.25)] * 4,
                               mismatch, 2.5, True)
lid_normal = sig_lid[0, 2, 2]
assert abs(lid_normal) > 0.5
assert np.allclose(sig_lid[:, 2, 2], lid_normal, atol=1e-9)
lid_slope = eps_lid[0, 0, 0] - eps_lid[0, 2, 2]
lid_apparent = lid_slope * young / (1 + nu)
assert np.isclose(lid_apparent, sig_lid[0, 0, 0] - lid_normal, rtol=1e-10)

# ------------- spacing of {111} planes from explicitly deformed lattices
hkl = np.array([1.0, 1.0, 1.0])
cell = d0 * np.sqrt(3.0) * I3


def lattice_spacing(orientation, deformation):
    """Return spacing and sin^2(psi) of the deformed 111 planes."""
    vectors = cell @ orientation.T @ deformation.T
    g = hkl @ np.linalg.inv(vectors).T
    d = 1 / np.linalg.norm(g)
    return d, 1 - (g[2] * d) ** 2


def film_deformation(s):
    return I3 + np.einsum('ijkl,kl->ij', film_compliance, np.diag([s, s, 0.0]))


grains = [random_rotation() for _ in range(400)]


def deviations(s):
    data = np.array([lattice_spacing(q, film_deformation(s)) for q in grains])
    return data[:, 0] / d0 - 1 - law(data[:, 1], s), data[:, 1]


dev_full, x_full = deviations(sigma)
dev_half, _ = deviations(sigma / 2)
ratio = np.max(np.abs(dev_full)) / np.max(np.abs(dev_half))
assert abs(ratio - 4) < 0.1             # remainder is of second order
second_order = (strain_par - strain_perp) ** 2 * x_full * (1 - x_full) / 2
assert np.max(np.abs(dev_full - second_order)) < 1e-6
max_dev = np.max(np.abs(dev_full))
assert max_dev < 1e-4

# ------------- synthetic measurement at the chosen tilts
deform = film_deformation(sigma)
two_theta = []
for psi in tilts:
    n = np.array([np.sin(psi), 0.0, np.cos(psi)])
    m = deform.T @ n
    m /= np.linalg.norm(m)
    v = hkl / np.sqrt(3.0) - m
    mirror = I3 - 2 * np.outer(v, v) / (v @ v)   # cubic lattice: same as a rotation
    d, x = lattice_spacing(mirror, deform)
    assert np.isclose(x, np.sin(psi) ** 2, atol=1e-12)
    two_theta.append(2 * np.arcsin(wavelength / (2 * d)))
two_theta = np.array(two_theta)
x_tilt = np.sin(tilts) ** 2
d_meas = wavelength / (2 * np.sin(two_theta / 2))
slope, intercept = np.polyfit(x_tilt, d_meas, 1)
factor = young / (1 + nu)
stress_fit = slope / d0 * factor
stress_fit_no_d0 = slope / intercept * factor
assert abs(stress_fit / sigma - 1) < 0.01
assert abs(stress_fit_no_d0 / sigma - 1) < 0.02

# strain-free direction from the strain tensor, against the closed form
eps = deform - I3
psi_zero = brentq(lambda p: eps[0, 0] * np.sin(p) ** 2 + eps[2, 2] * np.cos(p) ** 2,
                  0.1, 1.5)
assert np.isclose(np.sin(psi_zero) ** 2, 2 * nu / (1 + nu), rtol=1e-9)
d0_from_line = intercept + slope * np.sin(psi_zero) ** 2
assert abs(d0_from_line / d0 - 1) < 1e-4

# effect of a wrong reference spacing on the two ways to find the stress
d0_error = 1e-3
d0_wrong = d0 * (1 + d0_error)
shift_slope = slope / d0_wrong * factor - stress_fit
shift_normal = -(d_meas[0] / d0_wrong - d_meas[0] / d0) * young / (2 * nu)
assert np.isclose(shift_normal, young / (2 * nu) * d0_error, rtol=0.02)

# ------------- anisotropic grains, random texture
grain_c = cubic_stiffness(c11, c12, c44)
grain_s = invert(grain_c)


def frame(n):
    q, _ = np.linalg.qr(np.column_stack([n, I3]))
    q[:, 0] = n
    if np.linalg.det(q) < 0:
        q[:, 2] *= -1
    return q


def axis_rotation(axis, a):
    c, s = np.cos(a), np.sin(a)
    if axis == 0:
        return np.array([[1, 0, 0], [0, c, -s], [0, s, c]])
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])


def uniform_stress_strain(s4, h, x):
    """Mean strain along h over all grains with h on the scattering vector."""
    n = np.array([np.sqrt(x), 0.0, np.sqrt(1 - x)])
    stress = np.diag([sigma, sigma, 0.0])
    values = []
    for a in 2 * np.pi * np.arange(8) / 8:
        q = frame(n) @ axis_rotation(0, a) @ frame(h).T
        e = np.einsum('ijkl,kl->ij', s4, q.T @ stress @ q)
        values.append(h @ e @ h)
    return np.mean(values)


def reflection_constants(s4, h):
    s_nnnn = np.einsum('ijkl,i,j,k,l->', s4, h, h, h, h)
    s_nnkk = np.einsum('ijkk,i,j->', s4, h, h)
    return (3 * s_nnnn - s_nnkk) / 2, s_nnkk - s_nnnn


h111, h200 = hkl / np.sqrt(3.0), np.array([1.0, 0.0, 0.0])
raw = rng.normal(size=(6, 6))
triclinic_s = invert(from_matrix(raw @ raw.T + 6 * np.eye(6)))
h_odd = np.array([1.0, 2.0, -3.0]) / np.sqrt(14.0)
for s4, h in ((grain_s, h111), (grain_s, h200), (triclinic_s, h_odd),
              (film_compliance, h_odd)):
    a, b = reflection_constants(s4, h)
    for x in (0.0, 0.2, 0.55, 0.9):
        assert np.isclose(uniform_stress_strain(s4, h, x), sigma * (a * x + b),
                          rtol=1e-9, atol=1e-12)
a_iso, b_iso = reflection_constants(film_compliance, h_odd)
assert np.isclose(a_iso, (1 + nu) / young) and np.isclose(b_iso, -2 * nu / young)

# orientation averages by quadrature over all rotations
nodes, weights = np.polynomial.legendre.leggauss(5)
mean_c, mean_s = np.zeros((3,) * 4), np.zeros((3,) * 4)
for a in 2 * np.pi * np.arange(6) / 6:
    for g in 2 * np.pi * np.arange(6) / 6:
        for u, w in zip(nodes, weights):
            q = axis_rotation(2, a) @ axis_rotation(0, np.arccos(u)) @ axis_rotation(2, g)
            mean_c += w / 72 * rotate(grain_c, q)
            mean_s += w / 72 * rotate(grain_s, q)
g_strain = mean_c[0, 1, 0, 1]                    # all grains share one strain
g_stress = invert(mean_s)[0, 1, 0, 1]            # all grains share one stress
bulk = (c11 + 2 * c12) / 3
for c, g in ((mean_c, g_strain), (invert(mean_s), g_stress)):
    assert np.allclose(c, cubic_stiffness(bulk + 4 * g / 3, bulk - 2 * g / 3, g),
                       atol=1e-8)
strain_mean_s = invert(mean_c)
slope_strain = strain_mean_s[0, 0, 0, 0] - strain_mean_s[0, 0, 1, 1]
assert np.isclose(slope_strain, 1 / (2 * g_strain))
g_mid = (g_strain + g_stress) / 2
young_mid = 9 * bulk * g_mid / (3 * bulk + g_mid)
nu_mid = (3 * bulk - 2 * g_mid) / (2 * (3 * bulk + g_mid))
assert abs(young_mid / young - 1) < 0.02 and abs(nu_mid / nu - 1) < 0.02
slope111 = reflection_constants(grain_s, h111)[0]
slope200 = reflection_constants(grain_s, h200)[0]
slope111_mid = (slope111 + slope_strain) / 2

# ------------- peak width from an explicit plane sum, and peak-position error
planes = int(round(grain_size / d0))
theta0 = np.arcsin(wavelength / (2 * d0))


def peak_shape(tt):
    phase = 2 * np.pi * 2 * d0 * np.sin(tt / 2) / wavelength
    return abs(np.mean(np.exp(1j * phase * np.arange(planes)))) ** 2


reach = 0.95 * wavelength / (planes * d0 * np.cos(theta0))
upper = brentq(lambda t: peak_shape(t) - 0.5, 2 * theta0, 2 * theta0 + reach)
lower = brentq(lambda t: peak_shape(t) - 0.5, 2 * theta0 - reach, 2 * theta0)
peak_width = upper - lower
assert np.isclose(peak_width, 0.886 * wavelength / (planes * d0 * np.cos(theta0)),
                  rtol=0.02)

peak_error = np.radians(0.02)
spread = np.sqrt(np.sum((x_tilt - x_tilt.mean()) ** 2))
stress_error = factor * peak_error / (2 * np.tan(theta0) * spread)
noisy = two_theta[:, None] + peak_error * rng.normal(size=(5, 20000))
noisy_slopes = np.polyfit(x_tilt, wavelength / (2 * np.sin(noisy / 2)), 1)[0]
# tolerance: sampling noise and the small change of Bragg angle with tilt
assert np.isclose(np.std(noisy_slopes) / d0 * factor, stress_error, rtol=0.05)

# ------------- other neglected effects, from rough inputs
bulk_derivative = 4.0
film_bulk = young / (3 * (1 - 2 * nu))
softening = bulk_derivative * (2 * sigma / 3) / film_bulk
expansion_mismatch, heating = 5e-6, 60.0
thermal_stress = -expansion_mismatch * heating * young / (1 - nu)
piezo_pm_per_v, field_mv_per_cm = 5.0, 1.0
piezo_strain = piezo_pm_per_v * 1e-12 * field_mv_per_cm * 1e8
piezo_line = np.polyfit(x_tilt, law(x_tilt, sigma) + piezo_strain * np.cos(tilts) ** 2, 1)
piezo_stress = piezo_line[0] * factor - sigma
assert np.isclose(piezo_stress, -piezo_strain * factor, rtol=1e-8)

# ---------------------------------------------------------------- output
print(f"Young modulus (rough input): {young:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"in-plane stress (input): {sigma:.2f} GPa")
print(f"stress-free spacing: {d0:.4f} nm; wavelength: {wavelength:.3f} nm")
print(f"in-plane strain: {100*strain_par:.3f} %; normal strain: {100*strain_perp:.3f} %")
print(f"slope coefficient (1+nu)/E: {1e3*(1+nu)/young:.3f} per 1000 GPa")
print(f"strain slope against sin^2 psi: {100*(1+nu)*sigma/young:.3f} %")
print(f"largest traction in free stack: {traction_free:.1e} GPa")
print(f"rigid lid: normal stress {lid_normal:.2f} GPa, in-plane {sig_lid[0,0,0]:.2f} GPa")
print(f"rigid lid: stress read from slope {lid_apparent:.2f} GPa")
print("tilt (deg), sin^2 psi, spacing (nm), strain (%), law (%), 2theta (deg):")
for p, x, d, t in zip(tilts, x_tilt, d_meas, two_theta):
    print(f"  {np.degrees(p):4.0f} {x:6.3f} {d:9.6f} {100*(d/d0-1):8.4f}"
          f" {100*law(x, sigma):8.4f} {np.degrees(t):8.3f}")
print(f"fitted slope: {slope:.6f} nm; fitted intercept: {intercept:.6f} nm")
print(f"stress from slope and d0: {stress_fit:.4f} GPa = {1e3*stress_fit:.1f} MPa")
print(f"stress from slope, intercept used for d0: {stress_fit_no_d0:.4f} GPa")
print(f"strain-free tilt: {np.degrees(psi_zero):.2f} deg; sin^2: {np.sin(psi_zero)**2:.4f}")
print(f"d0 read from line at that tilt: {d0_from_line:.6f} nm")
print(f"largest second-order strain: {100*max_dev:.5f} %; ratio on halving stress: {ratio:.3f}")
print(f"relative d0 error assumed: {100*d0_error:.2f} %")
print(f"  stress shift, slope method: {shift_slope:.4f} GPa")
print(f"  stress shift, psi=0 spacing method: {shift_normal:.3f} GPa")
print(f"cubic grain C11, C12, C44 (rough): {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"shear modulus, uniform strain: {g_strain:.2f} GPa; uniform stress: {g_stress:.2f} GPa")
print(f"mid-value Young modulus: {young_mid:.1f} GPa; Poisson ratio: {nu_mid:.3f}")
print("slope coefficient (per 1000 GPa) and stress the isotropic law would report (GPa):")
for name, value in (("111, uniform stress", slope111), ("200, uniform stress", slope200),
                    ("any, uniform strain", slope_strain), ("111, mean of both", slope111_mid)):
    print(f"  {name}: {1e3*value:.3f}, {value*sigma*factor:.2f}")
print(f"grain size: {grain_size:.0f} nm = {planes} planes; peak width: {np.degrees(peak_width):.3f} deg")
print(f"peak shift from 0 to 60 deg tilt: {np.degrees(two_theta[-1]-two_theta[0]):.3f} deg")
print(f"peak error {np.degrees(peak_error):.2f} deg per tilt gives stress error: {stress_error:.3f} GPa")
print(f"bulk modulus pressure derivative (rough): {bulk_derivative:.0f}; softening: {100*softening:.1f} %")
print(f"expansion mismatch (rough): {1e6*expansion_mismatch:.0f} ppm/K; heating: {heating:.0f} K")
print(f"  stress change on heating: {thermal_stress:.3f} GPa")
print(f"piezo coefficient (rough): {piezo_pm_per_v:.0f} pm/V; field: {field_mv_per_cm:.0f} MV/cm")
print(f"  field strain: {100*piezo_strain:.3f} %; apparent stress change: {piezo_stress:.3f} GPa")
print("finished without a failed check")
```

Running it gives:

```
Young modulus (rough input): 230 GPa; Poisson ratio: 0.31
in-plane stress (input): 3.00 GPa
stress-free spacing: 0.2950 nm; wavelength: 0.154 nm
in-plane strain: 0.900 %; normal strain: -0.809 %
slope coefficient (1+nu)/E: 5.696 per 1000 GPa
strain slope against sin^2 psi: 1.709 %
largest traction in free stack: 4.5e-15 GPa
rigid lid: normal stress 1.80 GPa, in-plane 3.81 GPa
rigid lid: stress read from slope 2.01 GPa
tilt (deg), sin^2 psi, spacing (nm), strain (%), law (%), 2theta (deg):
     0  0.000  0.292614  -0.8087  -0.8087   30.514
    15  0.067  0.292955  -0.6933  -0.6942   30.477
    30  0.250  0.293883  -0.3788  -0.3815   30.379
    45  0.500  0.295145   0.0493   0.0457   30.246
    60  0.750  0.296403   0.4756   0.4728   30.114
fitted slope: 0.005052 nm; fitted intercept: 0.292617 nm
stress from slope and d0: 3.0066 GPa = 3006.6 MPa
stress from slope, intercept used for d0: 3.0311 GPa
strain-free tilt: 43.47 deg; sin^2: 0.4733
d0 read from line at that tilt: 0.295008 nm
largest second-order strain: 0.00365 %; ratio on halving stress: 3.999
relative d0 error assumed: 0.10 %
  stress shift, slope method: -0.0030 GPa
  stress shift, psi=0 spacing method: 0.368 GPa
cubic grain C11, C12, C44 (rough): 400, 100, 60 GPa
shear modulus, uniform strain: 96.00 GPa; uniform stress: 78.95 GPa
mid-value Young modulus: 229.0 GPa; Poisson ratio: 0.309
slope coefficient (per 1000 GPa) and stress the isotropic law would report (GPa):
  111, uniform stress: 8.333, 4.39
  200, uniform stress: 3.333, 1.76
  any, uniform strain: 5.208, 2.74
  111, mean of both: 6.771, 3.57
grain size: 10 nm = 34 planes; peak width: 0.808 deg
peak shift from 0 to 60 deg tilt: -0.399 deg
peak error 0.02 deg per tilt gives stress error: 0.182 GPa
bulk modulus pressure derivative (rough): 4; softening: 4.0 %
expansion mismatch (rough): 5 ppm/K; heating: 60 K
  stress change on heating: -0.100 GPa
piezo coefficient (rough): 5 pm/V; field: 1 MV/cm
  field strain: 0.050 %; apparent stress change: -0.088 GPa
finished without a failed check
```
